# The Lyddane-Sachs-Teller Relation from Huang's Equations, for NaCl and GaAs, part 1

(Sections cited here and not found follow in the second part.)

## 1. Huang's equations and the two optical frequencies

Suppose the optical vibrations of NaCl are described by springs between the sodium and chlorine sublattices. In a cubic crystal the spring constant for a uniform relative displacement is the same in every direction, so this model gives three long-wave optical vibrations of one frequency. The crystal has two frequencies: roughly 4.9 THz when the ions move perpendicular to the wavevector, and roughly 7.9 THz when they move along it. A model fitted to the first would put the second too low by a factor of 1.6. What it lacks is the macroscopic electric field set up by the longitudinal wave. The same field links the two frequencies to the crystal's response to a static voltage and to light.

### 1.1 Coordinates and energy

Let the primitive cell have volume $v$ and contain a positive ion of mass $m_+$ and a negative ion of mass $m_-$, with displacements $\mathbf u_+$ and $\mathbf u_-$. The wavelength is taken to be much longer than the cell, so neighbouring cells move nearly alike. A uniform translation costs no energy, and a uniform field exerts no net force on a neutral cell. The forces on the two ions are therefore $\mathbf F$ and $-\mathbf F$:

$$m_+\ddot{\mathbf u}_+=\mathbf F,\qquad m_-\ddot{\mathbf u}_-=-\mathbf F. \tag{1}$$

Dividing each equation by its mass and subtracting gives, for $\mathbf u=\mathbf u_+-\mathbf u_-$,

$$\mu\ddot{\mathbf u}=\mathbf F,\qquad \frac1\mu=\frac1{m_+}+\frac1{m_-}. \tag{2}$$

The kinetic energy of the relative motion is $\tfrac12\mu\dot{\mathbf u}^2$ per cell. Define

$$\mathbf w=\sqrt{\mu/v}\;\mathbf u, \tag{3}$$

so that the kinetic energy per unit volume is $\tfrac12\dot{\mathbf w}^2$.

The other variable is the macroscopic field $\mathbf E$, the field averaged over a region that is large compared with a cell and small compared with the wavelength. The electrons are assumed to follow the ions and the field without delay, which requires phonon energies far below the electronic gap. The crystal is also taken at fixed strain, so that its state is given by $\mathbf w$ and $\mathbf E$. This matters for zincblende crystals, which are piezoelectric: $\varepsilon_0$ below leaves out the extra polarization that arises when a static field strains a free crystal.

Let $\mathcal F(\mathbf w,\mathbf P)$ be the energy density of the matter, with $\mathbf P$ the polarization. The electrical work supplied per unit volume is $\mathbf E\cdot d\mathbf D$. With $\mathbf D=\varepsilon_{\rm vac}\mathbf E+\mathbf P$, this splits into the change of the vacuum field energy $\tfrac12\varepsilon_{\rm vac}E^2$ and the work $\mathbf E\cdot d\mathbf P$ done on the matter. The symbol $\varepsilon_{\rm vac}$ denotes the vacuum permittivity; $\varepsilon_0$ is kept for the static relative permittivity of the crystal. If $\mathbf f$ is the force conjugate to $\mathbf w$, then $d\mathcal F=-\mathbf f\cdot d\mathbf w+\mathbf E\cdot d\mathbf P$. The function $U=\mathcal F-\mathbf E\cdot\mathbf P$ has the differential

$$dU=-\mathbf f\cdot d\mathbf w-\mathbf P\cdot d\mathbf E. \tag{4}$$

Hence $\mathbf f=-\partial U/\partial\mathbf w$ and $\mathbf P=-\partial U/\partial\mathbf E$.

For small amplitudes $U$ is quadratic. In the rocksalt and zincblende structures, the rotations about an ion carry each sublattice into itself, so $\mathbf w$ and $\mathbf E$ both rotate as vectors. Consider a term such as $\sum_{ij}A_{ij}w_iE_j$. A half turn about a cube axis reverses two components and forces the off-diagonal coefficients to vanish. A third of a turn about a cube diagonal permutes the axes and makes the diagonal coefficients equal. Each quadratic term thus reduces to a scalar product:

$$U=\tfrac12\omega_T^2w^2-b\,\mathbf w\cdot\mathbf E-\tfrac12\chi E^2. \tag{5}$$

The three constants are a squared frequency $\omega_T^2$, a coupling $b$, and the electronic susceptibility $\chi$, which here includes the factor $\varepsilon_{\rm vac}$.

### 1.2 The equations of motion

Since the kinetic energy density is $\tfrac12\dot{\mathbf w}^2$, the equation of motion is $\ddot{\mathbf w}=\mathbf f$. Differentiating (5) as (4) prescribes gives Huang's equations:

$$\ddot{\mathbf w}=-\omega_T^2\mathbf w+b\mathbf E, \tag{6}$$

$$\mathbf P=b\mathbf w+\chi\mathbf E. \tag{7}$$

The same $b$ stands in both because both follow from one energy function. It measures the force produced by a field and also the polarization produced by a displacement.

The Born effective charge $Z^*$ expresses $b$ in atomic terms. It is defined by the dipole moment $Z^*e\mathbf u$ that a cell acquires under a relative displacement at zero macroscopic field. Then $\mathbf P=Z^*e\mathbf u/v$, while (7) and (3) give $\mathbf P=b\sqrt{\mu/v}\,\mathbf u$. Equating the two,

$$b=\frac{Z^*e}{v}\sqrt{\frac v\mu}=\frac{Z^*e}{\sqrt{\mu v}}. \tag{8}$$

Multiplying (6) by $\sqrt{\mu v}$ turns it into $\mu\ddot{\mathbf u}=-\mu\omega_T^2\mathbf u+Z^*e\mathbf E$. The field pulls on the same charge that the displacement carries. This charge includes the electronic polarization that accompanies the motion, so it need not equal the ion's nominal valence.

### 1.3 The permittivity

Let all quantities vary as $\exp[i(\mathbf q\cdot\mathbf r-\omega t)]$. Two time derivatives give a factor $-\omega^2$, and (6) becomes $(\omega_T^2-\omega^2)\mathbf w=b\mathbf E$. For $\omega\ne\omega_T$,

$$\mathbf w=\frac{b}{\omega_T^2-\omega^2}\,\mathbf E. \tag{9}$$

Substituting this in (7) and writing $\mathbf D=\varepsilon_{\rm vac}\mathbf E+\mathbf P=\varepsilon_{\rm vac}\varepsilon(\omega)\mathbf E$ gives

$$\varepsilon(\omega)=1+\frac{\chi}{\varepsilon_{\rm vac}}+\frac{b^2}{\varepsilon_{\rm vac}(\omega_T^2-\omega^2)}. \tag{10}$$

Far above $\omega_T$, yet far below the electronic gap, the ions are too slow to respond and the last term vanishes. This defines the electronic permittivity

$$\varepsilon_\infty=1+\frac{\chi}{\varepsilon_{\rm vac}}. \tag{11}$$

At $\omega=0$ the ions respond fully:

$$\varepsilon_0=\varepsilon_\infty+\frac{b^2}{\varepsilon_{\rm vac}\omega_T^2}. \tag{12}$$

Solving for the coupling,

$$b^2=\varepsilon_{\rm vac}(\varepsilon_0-\varepsilon_\infty)\,\omega_T^2. \tag{13}$$

A stable lattice has $\omega_T^2>0$, so the ionic contribution to the static permittivity cannot be negative in this model.

### 1.4 Which waves can exist

Huang's equations do not by themselves determine $\mathbf E$. Maxwell's equations do. Without free charges, free currents or magnetization, Faraday's law gives $\mathbf q\times\mathbf E=\omega\mathbf B$ and Ampère's law gives $\mathbf q\times\mathbf B=-\omega\mu_0\mathbf D$, with $\mu_0$ the vacuum permeability. Taking $\mathbf q\times$ the first and inserting the second,

$$\mathbf q\times(\mathbf q\times\mathbf E)=-\omega^2\mu_0\mathbf D. \tag{14}$$

The left side equals $\mathbf q(\mathbf q\cdot\mathbf E)-q^2\mathbf E$. With $\mu_0\varepsilon_{\rm vac}=1/c^2$ and a change of sign,

$$q^2\mathbf E-\mathbf q(\mathbf q\cdot\mathbf E)=\frac{\omega^2}{c^2}\,\varepsilon(\omega)\,\mathbf E. \tag{15}$$

Split $\mathbf E$ into a part $\mathbf E_L$ along $\mathbf q$ and a part $\mathbf E_T$ perpendicular to it. The left side of (15) vanishes for the first and equals $q^2\mathbf E_T$ for the second. For $\omega\neq0$ there are therefore two families of waves:

$$\varepsilon(\omega)\,\mathbf E_L=0,\qquad \left[c^2q^2-\omega^2\varepsilon(\omega)\right]\mathbf E_T=0. \tag{16}$$

The excluded value $\omega=\omega_T$ must be treated separately. There (6) requires $b\mathbf E=0$. If $b\ne0$, then $\mathbf E=0$ and $\mathbf D=b\mathbf w$, and (14) gives $\mathbf w=0$. No coupled wave of finite $q$ lies at $\omega_T$ itself, although one approaches it.

### 1.5 The longitudinal wave

A longitudinal wave with a nonzero field needs $\varepsilon(\omega_{LO})=0$. From (10) and (11),

$$\varepsilon_\infty(\omega_T^2-\omega_{LO}^2)+\frac{b^2}{\varepsilon_{\rm vac}}=0,$$

and hence

$$\omega_{LO}^2=\omega_T^2+\frac{b^2}{\varepsilon_{\rm vac}\varepsilon_\infty}. \tag{17}$$

The origin of the added term is visible in the field. A vanishing $\varepsilon$ means $\mathbf D=0$, that is, $\varepsilon_{\rm vac}\mathbf E+b\mathbf w+\chi\mathbf E=0$, or

$$\mathbf E_L=-\frac{b}{\varepsilon_{\rm vac}\varepsilon_\infty}\,\mathbf w. \tag{18}$$

The minus sign shows that the field pushes the ions back. Inserting (18) in (6) reproduces (17). At fixed $b$ the electrons reduce this field by the factor $\varepsilon_\infty$. They also contribute to $b$ itself through $Z^*$, so their net effect on the field differs from this factor.

An energy count gives the same answer. The total density of potential and field energy is $\mathcal F+\tfrac12\varepsilon_{\rm vac}E^2$, with $\mathcal F=U+\mathbf E\cdot\mathbf P$. By (5) and (7) the terms in $\mathbf w\cdot\mathbf E$ cancel, and what remains is $\tfrac12\omega_T^2w^2+\tfrac12\varepsilon_{\rm vac}\varepsilon_\infty E^2$. With (18) this is $\tfrac12\omega_{LO}^2w^2$. The longitudinal wave is stiffer because it must also build up electric energy.

### 1.6 The transverse wave

For the transverse family, insert (10), with (11) and (13), in $c^2q^2=\omega^2\varepsilon(\omega)$ and multiply by $\omega_T^2-\omega^2$:

$$c^2q^2(\omega_T^2-\omega^2)=\omega^2(\varepsilon_0\omega_T^2-\varepsilon_\infty\omega^2). \tag{19}$$

Collecting powers of $\omega$,

$$\varepsilon_\infty\omega^4-(\varepsilon_0\omega_T^2+c^2q^2)\,\omega^2+c^2q^2\omega_T^2=0. \tag{20}$$

These are polaritons, mixtures of light and lattice vibration. For $q>0$ the left side of (20) is positive at $\omega^2=0$ and equals $-(\varepsilon_0-\varepsilon_\infty)\omega_T^4<0$ at $\omega^2=\omega_T^2$. The lower root thus lies between these points. The right side of (19) then stays below $\varepsilon_0\omega_T^4$, and division by $c^2q^2$ shows that $\omega\to\omega_T$ as $cq/\omega_T\to\infty$. Setting $\omega=\omega_T$ on the right of (19) gives the leading correction:

$$\omega_T^2-\omega^2\simeq(\varepsilon_0-\varepsilon_\infty)\frac{\omega_T^4}{c^2q^2}. \tag{21}$$

By (9) the accompanying field is $(\omega_T^2-\omega^2)\mathbf w/b$, which also vanishes in this limit. The transverse phonon therefore feels no macroscopic field, and

$$\omega_{TO}=\omega_T\qquad(q\gg\omega_T/c). \tag{22}$$

The wavevector must nevertheless remain far below $\pi/a$, where $a$ is the edge of the cubic cell, so that the constants in (5) keep their long-wave values.

At $q=0$ itself there is no direction to distinguish longitudinal from transverse, and cubic symmetry requires equal frequencies. Equation (20) respects this. At $q=0$ its nonzero root is $\omega^2=\varepsilon_0\omega_T^2/\varepsilon_\infty$. By (17) and (13) this is $\omega_{LO}^2$, so the upper polariton meets the longitudinal mode there. The splitting belongs to wavevectors that are small on the scale of the lattice but large on the scale of light.

### 1.7 The relation

Put (13) and (22) in (17):

$$\omega_{LO}^2=\omega_{TO}^2+\frac{\varepsilon_0-\varepsilon_\infty}{\varepsilon_\infty}\,\omega_{TO}^2=\frac{\varepsilon_0}{\varepsilon_\infty}\,\omega_{TO}^2.$$

This is the Lyddane-Sachs-Teller relation:

$$\boxed{\frac{\omega_{LO}^2}{\omega_{TO}^2}=\frac{\varepsilon_0}{\varepsilon_\infty}} \tag{23}$$

The charge, the masses and the cell volume have dropped out because the coupling that raises $\omega_{LO}$ also raises $\varepsilon_0$. Combining (10), (11) and (13) over one denominator and using (23) gives

$$\varepsilon(\omega)=\varepsilon_\infty\frac{\omega_{LO}^2-\omega^2}{\omega_{TO}^2-\omega^2}. \tag{24}$$

Between the two frequencies $\varepsilon$ is negative. The transverse condition in (16) then has no real $q$, and light of such a frequency decays inside the undamped crystal.

Two limits help to read (23). If $Z^*=0$, then $b=0$, and both ratios equal one. If $\omega_{TO}$ falls towards zero while $b$ and $\varepsilon_\infty$ stay fixed, (17) leaves $\omega_{LO}$ finite and (12) makes $\varepsilon_0$ diverge. A soft transverse mode then goes with a large static permittivity.

## 2. Microscopic lattices, NaCl and GaAs

The results needed from the first half are these. The scaled relative displacement $\mathbf w=\sqrt{\mu/v}\,\mathbf u$ obeys $\ddot{\mathbf w}=-\omega_{TO}^2\mathbf w+b\mathbf E$, and the polarization is $\mathbf P=b\mathbf w+\chi\mathbf E$. Here $\mu$ is the reduced mass, $v$ the cell volume, $b=Z^*e/\sqrt{\mu v}$, and $Z^*$ the Born charge. The electronic permittivity is $\varepsilon_\infty=1+\chi/\varepsilon_{\rm vac}$, the static one is $\varepsilon_0$, and $b^2=\varepsilon_{\rm vac}(\varepsilon_0-\varepsilon_\infty)\omega_{TO}^2$. The longitudinal field adds $b^2/(\varepsilon_{\rm vac}\varepsilon_\infty)$ to the squared frequency, which leads to (23). Ordinary frequencies $f=\omega/2\pi$ have the same ratios as angular ones.

Huang's equations and Maxwell's equations together have given the Lyddane-Sachs-Teller relation (23) and traced the higher longitudinal frequency to the macroscopic field. It remains to test the relation on lattices of polarizable ions, apply it to NaCl and GaAs, and examine its limits.
